# Poisson vibrational lines from vertical transitions between equal, displaced harmonic wells: a numerical check

```python
"""Franck-Condon law for two harmonic wells of equal frequency.

Result under test: starting in the vibrational ground state, a vertical
(Condon) transition to a well displaced by d leaves n quanta with probability
    P_n = exp(-S) S**n / n!,   S = d**2 / (2 x0**2),   x0**2 = hbar/(mu omega)
mu: reduced mass, omega: common angular frequency, S: Huang-Rhys factor.
Grid tests use x0 = 1 and hbar*omega = 1; the example uses eV and nm.
The example is a C-H stretch excited by C 1s photoemission, with rough
round parameters.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_hermite


def solve_well(grid, hbar2_over_mass, potential):
    """Sinc-grid Hamiltonian, its eigenvalues and its eigenvectors."""
    step = grid[1] - grid[0]
    index = np.arange(len(grid))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * (1 - 2 * (np.abs(diff) % 2))
    kinetic = kinetic * hbar2_over_mass / (2 * step**2)
    hamiltonian = kinetic + np.diag(potential)
    energies, vectors = np.linalg.eigh(hamiltonian)
    return hamiltonian, energies, vectors


def poisson(n, mean):
    return math.exp(-mean) * mean**n / math.factorial(n)


# --- Ladder relations, symbolically, for the displaced well ---
y, shift = sp.symbols("y shift", real=True)


def hermite_state(n, centre):
    norm = sp.sqrt(2**n * sp.factorial(n) * sp.sqrt(sp.pi))
    u = y - centre
    return sp.hermite(n, u) * sp.exp(-u**2 / 2) / norm


ground = hermite_state(0, 0)
lowered = ((y - shift) * ground + sp.diff(ground, y)) / sp.sqrt(2)
assert sp.simplify((lowered + shift / sp.sqrt(2) * ground) / ground) == 0
for n in range(4):
    state = hermite_state(n, shift)
    raised = ((y - shift) * state - sp.diff(state, y)) / sp.sqrt(2)
    rest = raised - sp.sqrt(n + 1) * hermite_state(n + 1, shift)
    assert sp.simplify(rest * sp.exp((y - shift)**2 / 2)) == 0

# --- Signed overlaps by quadrature of explicit wavefunctions ---


def oscillator(n, u):
    norm = math.sqrt(2**n * math.factorial(n) * math.sqrt(math.pi))
    return eval_hermite(n, u) * math.exp(-u * u / 2) / norm


delta = 1.3
alpha = delta / math.sqrt(2)
for n in range(7):
    overlap = quad(lambda u: oscillator(n, u - delta) * oscillator(0, u),
                   -10, 12, epsabs=1e-12, limit=200)[0]
    formula = (math.exp(-alpha**2 / 2) * (-alpha)**n
               / math.sqrt(math.factorial(n)))
    assert abs(overlap - formula) < 1e-9

# --- Strong coupling, by diagonalising both wells ---
grid = np.arange(-14, 18.05, 0.1)
_, start_energy, start = solve_well(grid, 1.0, grid**2 / 2)
ham, _, final = solve_well(grid, 1.0, (grid - 4)**2 / 2)
prob = (final.T @ start[:, :2])**2
S_big = 4**2 / 2
for n in range(26):
    assert abs(prob[n, 0] - poisson(n, S_big)) < 1e-9
    excited = poisson(n, S_big) * (n - S_big)**2 / S_big
    assert abs(prob[n, 1] - excited) < 1e-9
assert abs(prob[7, 0] - prob[8, 0]) < 1e-9
assert prob[:, 0].max() < prob[8, 0] + 1e-9
h_psi = ham @ start[:, 0]
mean_energy = start[:, 0] @ h_psi
variance = h_psi @ h_psi - mean_energy**2
assert abs(mean_energy - 0.5 - S_big) < 1e-8
assert abs(variance - S_big) < 1e-7

# --- Thermal start: variance of the line energy at kT = hbar*omega ---
_, end_energy, end = solve_well(grid, 1.0, (grid - 1)**2 / 2)
weight = np.exp(-start_energy[:36])
weight /= weight.sum()
joint = (end.T @ start[:, :36])**2 * weight
line = end_energy[:, None] - start_energy[None, :36]
line_mean = (joint * line).sum()
line_var = (joint * (line - line_mean)**2).sum()
assert abs(line_var - 0.5 * (2 / (math.e - 1) + 1)) < 1e-7

# --- Worked example: inputs (rough, round model values) ---
quantum = 0.40          # eV, stretch quantum in both wells
contraction = 0.006     # nm, bond shortening
soft_quantum = 0.37     # eV, alternative initial quantum
depth = 4.0             # eV, Morse well depth
temperature = 1000.0    # K
electron_energy = 100.0  # eV
core_width = 0.10       # eV, full width at half maximum
mass_C, mass_H = 12.0, 1.008   # u
metal_quantum, metal_shift = 0.06, 0.003   # eV, nm
mu = mass_C * mass_H / (mass_C + mass_H)
kT = const.k * temperature / const.e


def hbar2_over(mass):
    """hbar**2/mass in eV nm**2 for a mass in u."""
    return const.hbar**2 / (mass * const.atomic_mass) / const.e * 1e18


def huang_rhys(mass, energy, distance):
    return distance**2 * energy / (2 * hbar2_over(mass))


h2m = hbar2_over(mu)
x0 = math.sqrt(h2m / quantum)
S = huang_rhys(mu, quantum, contraction)
x = np.arange(-0.10, 0.1605, 0.001)


def harmonic(energy, centre):
    return energy**2 * (x - centre)**2 / (2 * h2m)


def morse(centre):
    stiffness = quantum / math.sqrt(2 * depth * h2m)
    return depth * (1 - np.exp(-stiffness * (x - centre)))**2


_, Ei, Ui = solve_well(x, h2m, harmonic(quantum, 0))
Hf, Ef, Uf = solve_well(x, h2m, harmonic(quantum, -contraction))
factors = (Uf.T @ Ui)**2
P = factors[:, 0]
for n in range(8):
    assert abs(P[n] - poisson(n, S)) < 1e-9
relaxation = quantum**2 * contraction**2 / (2 * h2m)
grid_relaxation = Ui[:, 0] @ Hf @ Ui[:, 0] - Ef[0]
assert abs(grid_relaxation - relaxation) < 1e-9
_, _, Ulong = solve_well(x, h2m, harmonic(quantum, contraction))
assert np.allclose((Ulong.T @ Ui[:, 0])[:8]**2, P[:8], atol=1e-10)

# --- Unequal frequencies ---
_, _, Usoft = solve_well(x, h2m, harmonic(soft_quantum, 0))
P_soft = (Uf.T @ Usoft[:, 0])**2
P_even = (Ui.T @ Usoft[:, 0])**2
total = quantum + soft_quantum
P0_even = 2 * math.sqrt(quantum * soft_quantum) / total
P2_even = P0_even / 2 * ((quantum - soft_quantum) / total)**2
assert abs(P_even[0] - P0_even) < 1e-9
assert abs(P_even[2] - P2_even) < 1e-9
assert P_even[1] < 1e-10 and P_even[2] > 1e-4

# --- Anharmonic wells of equal shape ---
_, Em, Um = solve_well(x, h2m, morse(0))
assert abs(Em[1] - Em[0] - (quantum - quantum**2 / (2 * depth))) < 1e-6
_, _, Um_short = solve_well(x, h2m, morse(-contraction))
_, _, Um_long = solve_well(x, h2m, morse(contraction))
P_short = (Um_short.T @ Um[:, 0])**2
P_long = (Um_long.T @ Um[:, 0])**2

# --- Thermal population of the stretch ---
w = np.exp(-(Ei[:8] - Ei[0]) / kT)
w /= w.sum()
hot = {m: sum(w[i] * factors[i + m, i] for i in range(8) if i + m >= 0)
       for m in (-1, 0, 1)}

# --- Photoelectron recoil, emission along the bond (largest kick) ---
k_electron = math.sqrt(2 * const.m_e * electron_energy * const.e)
k_electron *= 1e-9 / const.hbar
kick = k_electron * mass_H / (mass_C + mass_H)
S_recoil = (kick * x0)**2 / 2
P_recoil = np.abs(Uf.T @ (np.exp(1j * kick * x) * Ui[:, 0]))**2
for n in range(8):
    assert abs(P_recoil[n] - poisson(n, S + S_recoil)) < 1e-9

# --- Rigid carbon, lifetime overlap, soft carbon-metal mode ---
S_rigid = huang_rhys(mass_H, quantum, contraction)
half = core_width / 2
tail = P[0] / P[1] * half**2 / (quantum**2 + half**2)
S_metal = huang_rhys(mass_C + mass_H, metal_quantum, metal_shift)
n_metal = 1 / math.expm1(metal_quantum / kT)
sigma_metal = metal_quantum * math.sqrt(S_metal * (2 * n_metal + 1))


def report(label, ratio):
    inferred = x0 * math.sqrt(2 * ratio)
    print(f"{label}: P1/P0 = {ratio:.4f}, inferred |d| = {inferred:.5f} nm")


print("Strong-coupling check, S =", S_big)
print(f"  grid P7, P8 = {prob[7, 0]:.6f}, {prob[8, 0]:.6f}")
print(f"  from one initial quantum, P(1->8) = {abs(prob[8, 1]):.6f}")
print(f"  mean and variance of n = {mean_energy - 0.5:.6f}, {variance:.6f}")
print("Example inputs (rough model values)")
print(f"  stretch quantum = {quantum:.2f} eV")
print(f"  bond contraction = {contraction:.3f} nm")
print(f"  masses C, H = {mass_C:.3f}, {mass_H:.3f} u")
print(f"  surface temperature = {temperature:.0f} K")
print(f"  photoelectron energy = {electron_energy:.0f} eV")
print("Example results")
print(f"  reduced mass = {mu:.4f} u")
print(f"  hbar^2/mu = {h2m:.4e} eV nm^2")
print(f"  oscillator length x0 = {x0:.5f} nm")
print(f"  Huang-Rhys factor S = {S:.4f}")
print(f"  relaxation energy S*quantum = {relaxation:.4f} eV")
for n in range(4):
    print(f"  P{n}: grid {P[n]:.6f}, Poisson {poisson(n, S):.6f}")
print("Neglected effects, read through the ideal Poisson law")
report("  ideal model", P[1] / P[0])
print(f"  softer initial quantum = {soft_quantum:.2f} eV")
report("  softer initial bond", P_soft[1] / P_soft[0])
print(f"  same two quanta, d = 0: P1 = {P_even[1]:.6f}, P2 = {P_even[2]:.6f}")
print(f"  Morse depth = {depth:.1f} eV, 0-1 spacing = {Em[1]-Em[0]:.4f} eV")
report("  Morse, contraction", P_short[1] / P_short[0])
report("  Morse, elongation", P_long[1] / P_long[0])
print(f"  kT = {kT:.4f} eV, excited fraction = {1 - w[0]:.5f}")
report("  thermal stretch", hot[1] / hot[0])
print(f"  hot line (-1)/(0) ratio = {hot[-1] / hot[0]:.5f}")
print(f"  recoil kick q = {kick:.3f} 1/nm, added S = {S_recoil:.5f}")
report("  with recoil", P_recoil[1] / P_recoil[0])
report("  rigid carbon", S_rigid)
print(f"  core-hole full width = {core_width:.2f} eV")
print(f"  main-line tail / first-line peak = {tail:.4f}")
print(f"  C-metal quantum = {metal_quantum:.2f} eV")
print(f"  C-metal shift = {metal_shift:.3f} nm, S = {S_metal:.4f}")
print(f"  C-metal mean initial quanta = {n_metal:.3f}")
print(f"  C-metal broadening (standard dev.) = {sigma_metal:.4f} eV")
print("done: every assertion held")
```

Output:

```
Strong-coupling check, S = 8.0
  grid P7, P8 = 0.139587, 0.139587
  from one initial quantum, P(1->8) = 0.000000
  mean and variance of n = 8.000000, 8.000000
Example inputs (rough model values)
  stretch quantum = 0.40 eV
  bond contraction = 0.006 nm
  masses C, H = 12.000, 1.008 u
  surface temperature = 1000 K
  photoelectron energy = 100 eV
Example results
  reduced mass = 0.9299 u
  hbar^2/mu = 4.4953e-05 eV nm^2
  oscillator length x0 = 0.01060 nm
  Huang-Rhys factor S = 0.1602
  relaxation energy S*quantum = 0.0641 eV
  P0: grid 0.852002, Poisson 0.852002
  P1: grid 0.136462, Poisson 0.136462
  P2: grid 0.010928, Poisson 0.010928
  P3: grid 0.000583, Poisson 0.000583
Neglected effects, read through the ideal Poisson law
  ideal model: P1/P0 = 0.1602, inferred |d| = 0.00600 nm
  softer initial quantum = 0.37 eV
  softer initial bond: P1/P0 = 0.1479, inferred |d| = 0.00577 nm
  same two quanta, d = 0: P1 = 0.000000, P2 = 0.000758
  Morse depth = 4.0 eV, 0-1 spacing = 0.3800 eV
  Morse, contraction: P1/P0 = 0.1684, inferred |d| = 0.00615 nm
  Morse, elongation: P1/P0 = 0.1307, inferred |d| = 0.00542 nm
  kT = 0.0862 eV, excited fraction = 0.00964
  thermal stretch: P1/P0 = 0.1617, inferred |d| = 0.00603 nm
  hot line (-1)/(0) ratio = 0.00156
  recoil kick q = 3.970 1/nm, added S = 0.00089
  with recoil: P1/P0 = 0.1611, inferred |d| = 0.00602 nm
  rigid carbon: P1/P0 = 0.1736, inferred |d| = 0.00625 nm
  core-hole full width = 0.10 eV
  main-line tail / first-line peak = 0.0961
  C-metal quantum = 0.06 eV
  C-metal shift = 0.003 nm, S = 0.0840
  C-metal mean initial quanta = 0.994
  C-metal broadening (standard dev.) = 0.0301 eV
done: every assertion held
```
